\section*{Why energy-based line searches can fail for nudged elastic bands}

\section{The force and the missing objective}

\noindent Q: I am computing the barrier for a nickel ion that hops into a vacancy in an oxide scale. My optimizer moves the nudged elastic band along its force, then checks that an energy has gone down. Near the end it rejects every step, however short. Is the force wrong?

\noindent A: Not necessarily. First ask which energy the force is supposed to lower. Let the band have fixed ends and $M$ moving images $R_i$, each a vector of $n$ coordinates. Write $g_i=\nabla V(R_i)$ for the gradient of the potential energy, $\tau_i$ for the unit tangent, and $P_i=1-\tau_i\tau_i^T$ for the projector across the band. With
\begin{equation}
\Delta_i=|R_{i+1}-R_i|-|R_i-R_{i-1}|
\end{equation}
and a spring constant $k$, the band force is
\begin{equation}
F_i=-P_ig_i+k\Delta_i\tau_i .
\label{force}
\end{equation}
The first term moves an image across the band towards the path. The second spaces the images along it. The first is only a piece of the true force, and the second stands in for the along-band piece of a spring force, so nothing guarantees that the sum still derives from an energy.

\noindent Q: How would I decide whether it does?

\noindent A: Suppose $F=-\nabla\Phi$ for some function $\Phi$ of all image coordinates. Wherever the tangents are smooth, $F$ is continuously differentiable, so $\Phi$ has continuous second derivatives. These commute, and the Jacobian
\begin{equation}
J_{ab}=\frac{\partial F_a}{\partial X_b}=-\frac{\partial^2\Phi}{\partial X_b\,\partial X_a}
\end{equation}
must be symmetric, where $X$ collects all coordinates. One unequal pair $J_{ab}\neq J_{ba}$ at one band therefore rules out every $\Phi$ in any neighbourhood of that band. The opposite sign, $F=+\nabla\Phi$, is ruled out in the same way.

\section{The Jacobian}

\noindent Q: Then please differentiate the force without skipping the tangent.

\noindent A: Let $\tau=t/|t|$, where $t$ is an unnormalized tangent. Since $\delta|t|=\tau\cdot\delta t$,
\begin{equation}
\delta\tau=\frac{\delta t}{|t|}-\frac{t\,(\tau\cdot\delta t)}{|t|^2}=\frac{P\,\delta t}{|t|}.
\end{equation}
Write the force as $F=-g+\tau(\tau\cdot g+k\Delta)$, dropping the index $i$. With the Hessian $H$ we have $\delta g=H\delta R$, and the product rule gives
\begin{align}
\delta F&=-H\delta R+\tau\,(\tau\cdot H\delta R)+\delta\tau\,(\tau\cdot g+k\Delta)+\tau\,(\delta\tau\cdot g)+k\tau\,\delta\Delta\nonumber\\
&=-PH\delta R+\left[(\tau\cdot g+k\Delta)P+\tau(Pg)^T\right]\frac{\delta t}{|t|}+k\tau\,\delta\Delta .
\label{variation}
\end{align}

Take the central tangent, $t_i=R_{i+1}-R_{i-1}$, and move image $i$ alone. Then $\delta t_i=0$. Let $u_+$ and $u_-$ be the unit vectors along $R_{i+1}-R_i$ and $R_i-R_{i-1}$. Moving $R_i$ forward shortens the bond ahead and lengthens the one behind, so $\delta\Delta_i=-(u_++u_-)\cdot\delta R_i$. Because $\tau\tau^TH=\tau(H\tau)^T$,
\begin{equation}
J_{ii}=-H+\tau w^T,\qquad w=H\tau-k(u_++u_-).
\end{equation}
The Hessian is symmetric and drops out of the difference:
\begin{equation}
J_{ii}-J_{ii}^T=\tau w^T-w\tau^T .
\label{anti}
\end{equation}
Acting on $\tau$, the right side gives $\tau(w\cdot\tau)-w=-Pw$. It can vanish only if $Pw=0$; conversely, if $w$ is parallel to $\tau$ it does vanish. Symmetry of this block thus requires $PH\tau=kP(u_++u_-)$. A potential can be altered near one point so that $H$ changes there while $g$ does not, so for $n\geq2$ this equality is not satisfied in general.

\noindent Q: ``In general'' leaves room for exceptions.

\noindent A: One is $n=1$. Then $P=0$, the true force disappears, and for ordered images $F_i=k(R_{i+1}-2R_i+R_{i-1})$. Its Jacobian is symmetric, and $F$ is the negative gradient of an ordinary spring energy.

\noindent Q: Does the asymmetry fade as the band converges?

\noindent A: Not where the path is both sloping and bent. The two terms of Eq.~\eqref{force} are perpendicular, so $F_i=0$ means $P_ig_i=0$ and $\Delta_i=0$ separately. Equal bond lengths make $u_++u_-$ parallel to $R_{i+1}-R_{i-1}$, hence to $\tau$. The spring part of $Pw$ vanishes and $Pw=PH\tau$ remains.

Now follow the steepest-descent line through the image, uphill, with arc length $\ell$ and direction $\hat g=g/|g|$. The rule for differentiating a unit vector gives
\begin{equation}
\frac{d\hat g}{d\ell}=\frac{P}{|g|}\frac{dg}{d\ell}=\frac{PH\hat g}{|g|}.
\end{equation}
The length of the left side is the curvature $\kappa$ of that line. Since $\tau=\pm\hat g$ at convergence,
\begin{equation}
|Pw|=|g|\,\kappa .
\label{curl}
\end{equation}
In two dimensions this is the magnitude of the curl $\partial F_y/\partial x-\partial F_x/\partial y$ felt by one image while its neighbours stay fixed. It is slope times the bending of the steepest-descent line through the image. That line approaches the minimum-energy path only as the images become dense, and in a coarse band its curvature can differ much from that of the path. For an image exactly at a saddle, $g=0$ no longer fixes the tangent, and one must return to $|Pw|=|PH\tau|$. This vanishes if $\tau$ is an eigenvector of $H$, as symmetry ensures in the model below, but a central tangent between separated images need not be one.

\section{A straight path is not a cure}

\noindent Q: So a straight path would have an objective function?

\noindent A: No, because the images are also coupled through their tangents. Take a converged straight band with spacing $d$, transverse stiffness $h$, and no mixed second derivatives. Displace the images sideways by small $\delta_j$. In Eq.~\eqref{variation}, $Pg=\Delta=0$ and $|t|=2d$, so the sideways force is
\begin{equation}
\delta F_j=-h\delta_j+\frac{g_j^{\parallel}}{2d}\,(\delta_{j+1}-\delta_{j-1}),\qquad g_j^{\parallel}=\tau_j\cdot g_j .
\label{drift}
\end{equation}
When the neighbours tilt the tangent, part of the slope is no longer projected out. The effect is a drift of sideways disturbances along the band. The coupling of $j$ to $j+1$ is $g_j^{\parallel}/2d$, while the reverse coupling is $-g_{j+1}^{\parallel}/2d$. On a slope of one sign they cannot be equal.

For a uniform downhill slope, $g^{\parallel}=-f$, insert $\delta_j=\mathrm{i}^{\,j}\sin j\theta$ with $\theta=m\pi/(M+1)$, which vanishes at both fixed ends. Since $-\mathrm{i}^{\,j-1}=\mathrm{i}^{\,j+1}$,
\begin{equation}
\delta_{j+1}-\delta_{j-1}=\mathrm{i}^{\,j+1}\left[\sin(j+1)\theta+\sin(j-1)\theta\right]=2\mathrm{i}\cos\theta\;\delta_j ,
\end{equation}
and the eigenvalues are
\begin{equation}
\lambda_m=-h-\mathrm{i}\,\frac{f}{d}\cos\frac{m\pi}{M+1},\qquad m=1,\dots,M .
\end{equation}
For $f=12$ eV/nm, $d=0.04$ nm and $M=7$, the largest imaginary part is $300\cos(\pi/8)=277$ eV/nm$^2$, which agrees with diagonalization of the numerically differentiated force.

\noindent Q: Could a clever choice of coordinates or preconditioner hide this?

\noindent A: Not a change of coordinates alone. Let $S=\partial X/\partial X'$. A force becomes $S^TF$, and at a zero of $F$ its Jacobian becomes $S^TJS$. The eigenvalues change and may even become real, but the antisymmetric part $S^T(J-J^T)S$ cannot vanish. If $F$ is instead carried over as a displacement, $S^{-1}F$, the Jacobian is $S^{-1}JS$ and keeps its complex eigenvalues, so it cannot be symmetric either. Nor does a symmetric positive definite preconditioner help. Suppose $F=-A\nabla\Phi$ with $A$ symmetric and positive definite, possibly varying with the band. Where $F=0$, also $\nabla\Phi=0$, so derivatives of $A$ do not contribute and $J=-AK$, with $K$ the Hessian of $\Phi$. This matrix is similar to the symmetric matrix $-A^{1/2}KA^{1/2}$ and has real eigenvalues. Complex eigenvalues exclude this wider class too. A nonsymmetric preconditioner is not excluded: $-J^TF=-\nabla\left(\tfrac12|F|^2\right)$ is a gradient, of the force norm rather than of an energy.

The upwind tangent, which uses the bond to the higher neighbour, behaves differently on the straight slope. With the higher neighbour ahead, $\delta F_j=-h\delta_j+g^{\parallel}(\delta_{j+1}-\delta_j)/d$. The matrix is triangular, with real eigenvalues $-(h+g^{\parallel}/d)$, but it is still not symmetric. There is still no ordinary gradient. On a uniform slope with $M\geq2$ the eigenvalue is repeated $M$ times, while the only eigenvector is a displacement of the first image alone. The matrix cannot be diagonalized, whereas $-AK$, being similar to a symmetric matrix, always can, so a symmetric positive definite preconditioner is excluded here too. When the slopes differ from image to image the eigenvalues are real and distinct, and this argument is silent.

\section{What the line search sees}

\noindent Q: My code uses the sum of the image energies. Why does that sometimes work?

\noindent A: Move the band by $\alpha F$. At $\alpha=0$,
\begin{equation}
\frac{d}{d\alpha}\sum_iV(R_i)=\sum_ig_i\cdot F_i=-\sum_i|P_ig_i|^2+k\sum_i\Delta_i\,\tau_i\cdot g_i .
\label{merit}
\end{equation}
The first term lowers the energy. The second has either sign, because restoring equal spacing may require pushing images uphill. Far from the path the first term can dominate. It is quadratic in the sideways error, however, while near convergence the second is linear in the spacing error.

\noindent Q: Would adding the spring energy repair it?

\noindent A: That gives the plain elastic band, with gradient $g_i-k(R_{i+1}-2R_i+R_{i-1})$. At the converged nudged band with central tangents the spring vector has no component along $\tau_i$, so the slope $\tau_i\cdot g_i$ stays unbalanced. Neither energy is stationary at the answer.

This has a general consequence. Let $e$ be a small error of the band and $\Phi$ the chosen merit function, with gradient $\nabla\Phi_*$ at the solution. To leading order $F=Je$, so the merit slope along the force is $\nabla\Phi_*^TJe$. Replacing $e$ by $-e$ reverses its sign. If $J$ is invertible and $\nabla\Phi_*\neq0$, the slope is not identically zero, and one member of almost every pair $\pm e$ has a rising merit. Backtracking cannot help: when the initial slope is positive, all sufficiently short steps raise the merit.

\section{Numbers for a hop in an oxide scale}

\noindent Q: Can you show this for something like my nickel ion?

\noindent A: Use a two-dimensional model,
\begin{equation}
V=E\,s+\tfrac12h(y-b\,s)^2,\qquad s=\sin^2(\pi x/a),
\end{equation}
with $a=0.30$ nm, $E=1.5$ eV, $b=0.05$ nm and $h=900$ eV/nm$^2$. The minima are at $(0,0)$ and $(a,0)$, and the saddle is at $(a/2,b)$ with energy $E$. I take seven moving images, $k=300$ eV/nm$^2$ and central tangents. The middle image converges to the saddle by symmetry.

At image 3 the slope is 10.87 eV/nm and the steepest-descent line has curvature 6.775 nm$^{-1}$. Equation~\eqref{curl} gives $10.87\times6.775=73.6$ eV/nm$^2$, the curl found by differentiating the force. These values belong to seven images. The minimum-energy path itself has curvature 6.2 nm$^{-1}$ there, and the curl at the same place falls to 68.4 eV/nm$^2$ with 15 images and 67.6 with 63. At image 1 the two curvatures even have opposite signs. Carry image 3 around a circle of radius 0.005 nm with the others fixed. The estimate $\pi(0.005)^2\times73.65$ gives 5.78 meV of work; direct integration gives 5.75 meV, because the curl varies over the disc. A gradient force would give zero. Integrating the force along one search line does define a function on that line, but such pieces do not join into one energy surface.

For the whole band, the norm of $J-J^T$ is 0.141 of the norm of $J+J^T$. At fixed $k$ this ratio grows with the number of images, to 0.29 for 15 and 0.58 for 31. With upwind tangents, averaged at the top image, the ratio is 0.153. For the plain elastic band it is zero to rounding. Both nudged versions also have complex eigenvalues, with imaginary parts up to 204 and 53 eV/nm$^2$.

\noindent Q: And the rejected steps?

\noindent A: Slide the images downhill from the converged band by $e_i=-(0.002\ \mathrm{nm})\,g_i/g_{\max}$, where $g_{\max}=13.93$ eV/nm is the largest slope. Neglecting the bend between neighbouring bonds, $\Delta_i$ is the second difference of the displacements along the band. With $g^\parallel=0$ assigned to the fixed ends, summation by parts turns the second term of Eq.~\eqref{merit} into
\begin{equation}
\frac{k\,(0.002\ \mathrm{nm})}{g_{\max}}\sum_{i=0}^{M}(g_{i+1}^{\parallel}-g_i^{\parallel})^2 .
\end{equation}
The slopes along the band are 10.52, 13.93, 10.87, 0 and then the same values reversed in order and sign. The sum of squares is 500 eV$^2$/nm$^2$, so the merit slope is about $300\times0.002\times500/13.93=21.5$ eV$^2$/nm$^2$. A step $\alpha=5\times10^{-4}$ nm$^2$/eV should raise the summed energy by 10.8 meV; the calculated rise is 10.7 meV. The elastic energy rises by 10.2 meV. Halving the step repeatedly, for 20 step lengths in all, never produces an accepted step with either energy.

Yet the same force with $\alpha$ held fixed returns the band to the solution in 165 steps, to a largest force component below $10^{-7}$ eV/nm. This count is low because the slide is mirror symmetric and does not excite the slowest mode, whose eigenvalue is $-45$ eV/nm$^2$; random unsymmetric errors of similar size mostly need 400 to 600 steps, and a uniform shift of 0.002 nm along the band needs 608. Among 1000 random errors of standard deviation $10^{-6}$ nm, the summed energy rejects a fraction 0.504 and the elastic energy 0.500, as the sign argument predicts. One half is the limit of very small errors. At $3\times10^{-4}$ nm, where the largest force is about 0.6 eV/nm, the fractions are about 0.33 and 0.27, and at $10^{-3}$ nm about 0.13 and 0.05, each uncertain by up to 0.02 from sampling.

By contrast, a band with random coordinate errors of standard deviation 0.003 nm gives $-37.7$ and $-4.7$ eV$^2$/nm$^2$ for the two terms of Eq.~\eqref{merit}. There the energy search accepts a short step. This describes one step of one band, and the acceptance need not last: started from evenly spaced images on the straight line between the minima, a search on the summed energy that first tries $\alpha=5\times10^{-4}$ nm$^2$/eV and then halves stalls after five steps with the largest force still above 2 eV/nm. Where it stalls depends on the first trial step: $10^{-3}$ nm$^2$/eV stalls after two steps at 1.2 eV/nm, and $2\times10^{-3}$ nm$^2$/eV after 32 steps at about 0.02 eV/nm.

\noindent Q: Suppose I let the optimizer minimize the elastic energy to the end.

\noindent A: It finds a genuine minimum of the wrong function. For this spring constant and a start close to the converged band, the highest image then lies at 1.056 eV, and one image has moved 0.081 nm from its converged place. Reading that energy as the barrier would underestimate it by 0.444 eV. At 1300 K, where $k_BT=0.112$ eV, the Boltzmann factor would be too large by $\exp(0.444/0.112)\approx50$.

\section{What to use instead}

\noindent Q: Which stopping and step rules are safe?

\noindent A: Treat the task as finding $F=0$, and judge convergence by the force. A fixed step changes a small error to $(1+\alpha J)e$. It converges locally if every eigenvalue satisfies $|1+\alpha\lambda|<1$, or
\begin{equation}
0<\alpha<\frac{-2\,\mathrm{Re}\,\lambda}{|\lambda|^2},\qquad \mathrm{Re}\,\lambda<0 .
\end{equation}
Damped dynamics driven by the forces, $\ddot e=Je-\gamma\dot e$ for unit mass, also needs no energy test, but its time step must be short enough and its damping strong enough. A mode $\mathrm{e}^{\mu t}$ obeys $\mu^2+\gamma\mu=\lambda$. At the edge of growth $\mu=\mathrm{i}\omega$, so $\omega^2=-\mathrm{Re}\,\lambda$ and $\gamma\omega=\mathrm{Im}\,\lambda$. Decay therefore requires $\gamma>|\mathrm{Im}\,\lambda|/\sqrt{-\mathrm{Re}\,\lambda}$ for every eigenvalue. A quasi-Newton method with a symmetric matrix cannot reproduce a nonsymmetric $J$ in all directions, so a length limit on its steps and a check on the force are prudent.

\noindent Q: Could I use $|F|^2$ as the merit?

\noindent A: It is a legitimate merit function; having no potential does not forbid one. Along the force,
\begin{equation}
\frac{d}{d\alpha}\,\frac12|F|^2=F^TJF=F^T\,\frac{J+J^T}{2}\,F .
\end{equation}
In this example the largest eigenvalue of the symmetric part is $-45$ eV/nm$^2$ at convergence, so $|F|^2$ falls along $F$ nearby. Stability alone does not ensure this. The matrix with rows $(-1,4)$ and $(0,-1)$ has both eigenvalues equal to $-1$, but its symmetric part has eigenvalues $-3$ and $1$. A zero of $F$ should also be checked as a path. Unless symmetry places an image on the saddle or a climbing image is used, the highest image generally misses it: with six or eight images in this model it lies at 1.417 or 1.449 eV instead of 1.5 eV. The top must be refined and then confirmed as a first-order saddle.

\noindent Q: How far can I carry the model over to a real NiO scale?

\noindent A: The hop length, barrier and temperature are rough typical values for a nickel ion entering a cation vacancy; the bow and stiffness are rougher choices. Quantum corrections are small here: the tunnelling crossover is near 28 K, the Wigner factor at 1300 K is 1.0008 (1.0016 once the quantized vibration along the hop in the well is included), and the zero-point energy along the hop in the well is 8 meV. The thermal width of the channel, 0.011 nm, is smaller than the bow. The model also holds the neighbours rigid, which a real oxide does not. If one neighbour yields by 0.02 nm against the same stiffness, the energy scale is $\frac12\times900\times0.02^2=0.18$ eV. Were the barrier lowered by that amount, the rate would change by a factor of 5 at 1300 K. The barrier is therefore an input of the model, not a prediction for NiO. Equations~\eqref{anti} and \eqref{curl} are for the central tangent; the upwind tangent adds terms to the diagonal block. They hold for any number of coordinates, so moving neighbours change the size of the asymmetry but do not in general remove it. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
hop 0.30 nm, barrier 1.50 eV, bow 0.05 nm
transverse stiffness 900, spring 300 eV/nm^2
moving images 7, force step 5.0e-04 nm^2/eV
image: x (nm), y (nm), V (eV), slope (eV/nm), curl (eV/nm^2)
1: 0.0380 0.0120 0.2344 10.519 33.36
2: 0.0733 0.0305 0.7418 13.931 67.72
3: 0.1105 0.0449 1.2613 10.871 73.65
4: 0.1500 0.0500 1.5000 0.000 -0.00
5: 0.1895 0.0449 1.2613 10.871 -73.65
6: 0.2267 0.0305 0.7418 13.931 -67.72
7: 0.2620 0.0120 0.2344 10.519 -33.36
largest distance of images 1-3 from descent path 0.00066 nm
image with largest curl 3, line curvature there 6.775 1/nm
loop radius 0.005 nm, loop work 5.752 meV
area integral of curl 5.752 meV
asymmetry = norm(J-J^T)/norm(J+J^T), dimensionless:
  central 0.1408, upwind 0.1527
  plain elastic band 2.7e-17, one dimension 0.0e+00
central: largest real part -45.40, imaginary part 204.39 eV/nm^2
  top eigenvalue of symmetric part -45.24 eV/nm^2
upwind: largest real part -45.51, imaginary part 52.52 eV/nm^2
  top eigenvalue of symmetric part -43.18 eV/nm^2
straight channel: slope 12.0 eV/nm, spacing 0.040 nm
  largest imaginary part 277.16 eV/nm^2
unconverged band: relaxation term -37.66 eV^2/nm^2
  spacing term -4.73, sum -42.39 eV^2/nm^2
random small errors tried 1000
  fraction rejected: summed energy 0.504, elastic energy 0.500
slid band: largest slide 0.002 nm, 20 step lengths tried
  accepted: summed energy 0, elastic energy 0
  rise at full step: 10.7049 meV, 10.1985 meV
  fixed force steps to convergence 165
elastic-energy minimum: highest image 1.0563 eV
  largest image displacement from converged band 0.0808 nm
temperature 1300 K, thermal energy 0.1120 eV
ion mass 58.69 u, tunnelling crossover 28.3 K
Wigner rate factor 1.00078
zero-point energy along hop in well 7.65 meV
thermal channel width 0.0112 nm
neighbour yield 0.02 nm, energy scale 0.180 eV
  rate factor for that energy 4.99
\end{verbatim}
